# Recurrence peaks of diamagnetic hydrogen from the parallel and perpendicular closed orbits: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Closed-orbit theory of scaled spectra of hydrogen in a magnetic field (atomic units, m=0).
# H = p^2/2 - 1/r + gamma^2 rho^2/8, eps = E gamma^(-2/3) fixed, w = gamma^(-1/3).
# Claim: g(w) = sum |<n|z|i>|^2 delta(E-E_n) = g0 + sum A w^-p sin(2 pi St w - phi), summed over
# orbits closed at the nucleus; St = scaled action/(2 pi). V_k, R_k: k-th return of the orbit
# parallel / perpendicular to B. mu^2=r+z, nu^2=r-z, om^2=-2 eps, m12 = dq_perp/dp_perp (scaled),
# M = Maslov index, U(theta) = overlap of z*psi_i with J0(2 mu cos(th/2)) J0(2 nu sin(th/2)).
# Quantum side: diagonalisation; orbit side: classical integration. i = 2p0 (even), 1s (odd).
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import j0, beta, eval_genlaguerre, gammaln
from scipy.constants import physical_constants as pc
pi = np.pi
EPS, WLO, WHI, WC, SIG, NMAX = -0.5, 8.0, 52.0, 30.0, 5.5, 76
TOL = dict(method='DOP853', rtol=1e-12, atol=1e-13)

def orbit(kind, eps, k):
    o2 = -2*eps
    def f(t, u):
        q, p, y, v = u[:4]
        if kind == 'V': a, c = -o2*q, o2 + q**4/4
        else: a, c = -o2*q - 3*q**5/16, o2 - q**4/16
        return [p, a, v, -c*y, p*p, q*q]
    tmax = k*(pi/np.sqrt(o2) if o2 > 0 else 3.0) + 0.2
    s = solve_ivp(f, [0, tmax], [0, 2, 0, 1, 0, 0],
                  events=[lambda t, u: u[0], lambda t, u: u[2]], **TOL)
    keep = s.t_events[0] > 1e-6
    tau, u = s.t_events[0][keep][k-1], s.y_events[0][keep][k-1]
    nz = int(np.sum((s.t_events[1] > 1e-6) & (s.t_events[1] < tau)))
    M = 2*k - 1 + 2*nz if kind == 'V' else 3*k - 2 + nz
    return dict(S=u[4]/(2*pi), m=u[2], M=M, tau=tau, T=u[5], kind=kind, k=k)

def action_quad(kind, eps, w):  # unscaled radial action divided by 2 pi w
    E, gam = eps/w**2, (w**-3 if kind == 'R' else 0.0)
    top = -1/E if kind == 'V' else brentq(lambda x: 2*E*x + 2 - gam**2*x**3/4, 0, 2.02*w*w, xtol=1e-13)
    def f(u):
        x = top*np.sin(u)**2
        return np.sqrt(max(2*E*x + 2 - gam**2*x**3/4, 0)*top)*2*np.cos(u)
    return 2*quad(f, 0, pi/2, epsabs=1e-12, epsrel=1e-12)[0]/(2*pi*w)

def flow(t, u, eps):  # full two-dimensional motion plus action
    a, b, pa, pb = u[0], u[1], u[2], u[3]
    return np.array([pa, pb, 2*eps*a - (2*a**3*b*b + a*b**4)/4,
                     2*eps*b - (2*b**3*a*a + b*a**4)/4, pa*pa + pb*pb])

def scan(eps, smax, taumax, dt=0.01):  # closed orbits other than V, R: sign change of miss distance
    al = np.linspace(0.004, pi/4 - 0.004, 400)
    u = np.array([0*al, 0*al, 2*np.cos(al), 2*np.sin(al), 0*al])
    ev, old = [[] for _ in al], np.ones_like(al)
    for _ in range(int(taumax/dt)):
        k1 = flow(0, u, eps); k2 = flow(0, u + dt/2*k1, eps)
        k3 = flow(0, u + dt/2*k2, eps); k4 = flow(0, u + dt*k3, eps)
        u = u + dt/6*(k1 + 2*k2 + 2*k3 + k4)
        xp = u[0]*u[2] + u[1]*u[3]
        for i in np.where((old < 0) & (xp >= 0) & (u[0]**2 + u[1]**2 < 0.03))[0]:
            ev[i].append(((u[4, i] - xp[i])/(2*pi), (u[0, i]*u[3, i] - u[1, i]*u[2, i])/2))
        old = xp
    return [(2*al[i]*180/pi, a[0]) for i in range(len(al) - 1) for a in ev[i] for b in ev[i+1]
            if abs(a[0] - b[0]) < 0.02 and a[1]*b[1] < 0 and a[0] < smax]

SRC = {+1: (0.25, [(3, 0, 1), (2, 1, -1), (1, 2, -1), (0, 3, 1)], 1/(16*np.sqrt(2*pi))),
       -1: (0.5, [(2, 0, 1), (0, 2, -1)], 1/(2*np.sqrt(pi)))}
def spectrum(eps, N, b2, par, wlo, whi, field=1.0, vec=True):
    n = np.arange(N + 6)
    X = np.diag(2.0*n + 1) - np.diag(n[1:]*1.0, 1) - np.diag(n[1:]*1.0, -1)
    X2, I = X @ X, np.eye(N + 6)
    K1 = (np.diag(2.0*n + 1) - X/2)/b2
    prs = [(j, k) for j in range(N + 1) for k in range(j + (par > 0)) if j + k <= N]
    J, L = np.array(prs).T
    nr = np.where(J == L, 0.5, 0.5**0.5)
    def op(P, Q):  # parity-adapted matrix of P(x)Q + Q(x)P
        d = P[np.ix_(J, J)]*Q[np.ix_(L, L)] + Q[np.ix_(J, J)]*P[np.ix_(L, L)]
        x = P[np.ix_(J, L)]*Q[np.ix_(L, J)] + Q[np.ix_(J, L)]*P[np.ix_(L, J)]
        return 2*np.outer(nr, nr)*(d + par*x)
    A = 2*np.eye(len(J)) + eps*b2*op(X, I) - field*b2**3/8*op(X2, X)
    out = eigh(A, op(K1, I), eigvals_only=not vec, driver='gvd')
    lam = out[0] if vec else out
    sel = np.where((lam > whi**-2) & (lam < wlo**-2))[0][::-1]
    w = lam[sel]**-0.5
    if not vec: return w
    bet, terms, pre = SRC[par]
    bb = w*w*b2; s = bet*bb + 0.5
    mom = [((s - 1)/s)[None, :]**n[:, None]/s]
    for _ in range(3): mom.append(X @ mom[-1])
    ov = sum(c*mom[p][J]*mom[q][L]*bb**(p + q + 1)/2 for p, q, c in terms)
    amp = np.sqrt(2*pi)*pre*np.sum(out[1][:, sel]*2*nr[:, None]*ov, axis=0)
    return w, w**3/2*amp**2

U = {+1: lambda t: 128*np.sqrt(2*pi)*np.exp(-4)*(4*np.cos(t)**2 - 1),
     -1: lambda t: -16*np.sqrt(pi)*np.exp(-2)*np.cos(t)}
g0 = {p: quad(lambda t: U[p](t)**2*np.sin(t), 0, pi)[0]/(2*pi) for p in U}
def term(o, par):  # amplitude A, power p, phase phi
    m = abs(o['m'])
    if o['kind'] == 'V': return 2*U[par](0)**2/(pi*m), 1.0, pi/2*(1 + o['M'])
    ph = 3*pi/4 + pi/2*o['M']
    if par > 0: return np.sqrt(2/pi)*U[par](pi/2)**2/m**0.5, 0.5, ph
    return np.sqrt(2/pi)*U[par](0)**2/m**1.5, 1.5, ph - (-1)**(o['k'] - 1)*np.sign(o['m'])*pi/2
win = lambda w, c, s: np.exp(-(w - c)**2/(2*s*s))/(s*np.sqrt(2*pi))
ft = lambda w, a, S, c, s: np.exp(-2j*pi*np.outer(np.atleast_1d(S), w)) @ (a*win(w, c, s))

B0 = pc['atomic unit of mag. flux density'][0]; cm = pc['hartree-inverse meter relationship'][0]/100
print(f"eps = {EPS}, w range {WLO}-{WHI}, centre {WC}, sigma {SIG}, width 1/(2 pi sigma) = {1/(2*pi*SIG):.4f}")
print(f"B0 = {B0:.6g} T; B(w=8,30,52) = {B0/WLO**3:.1f}, {B0/WC**3:.3f}, {B0/WHI**3:.3f} T")
print(f"w=30: gamma = {WC**-3:.4e}, E = {EPS/WC**2:.4e} Eh = {EPS/WC**2*cm:.2f} cm^-1")
# classical orbits
orb = {a + str(k): orbit(a, EPS, k) for k in (1, 2) for a in 'RV'}
for nm, o in orb.items():
    a0, d = (0.0 if o['kind'] == 'V' else pi/4), 1e-4
    u = solve_ivp(flow, [0, o['tau']], [0, 0, 2*np.cos(a0 + d), 2*np.sin(a0 + d), 0], args=(EPS,), **TOL).y[:, -1]
    fd = (-np.sin(a0)*u[0] + np.cos(a0)*u[1])/(2*np.sin(d))
    assert abs(fd - o['m']) < 1e-5
    assert abs(o['k']*action_quad(o['kind'], EPS, WC) - o['S']) < 1e-8
    dS = pi*o['k']*(action_quad(o['kind'], EPS + 1e-4, 7.) - action_quad(o['kind'], EPS - 1e-4, 7.))/1e-4
    assert abs(dS/o['T'] - 1) < 1e-5
    print(f"{nm}: St = {o['S']:.5f}, m12 = {o['m']:+.4f} (fin.diff {fd:+.4f}), M = {o['M']}, scaled T = {o['T']:.4f}")
for e in (-0.3, -0.5, -1.3): assert abs(action_quad('V', e, 11.)*np.sqrt(-2*e) - 1) < 1e-9
print(f"R1 turning point scaled rho = {brentq(lambda x: 2*EPS*x + 2 - x**3/4, 0, 3):.5f}")
print("scaled T at eps=-0.6,-0.4: " + ", ".join(
    f"{a}1 {orbit(a, -0.6, 1)['T']:.3f}, {orbit(a, -0.4, 1)['T']:.3f}" for a in 'RV'))
om = 8**0.5; r1 = (1/om - action_quad('R', -4., 1.))/(5/16/om**7)
r2, r3 = [abs(orbit(a, -4., 1)['m'])/(5*pi/4/om**7) for a in 'RV']
assert max(abs(r1 - 1), abs(r2 - 1), abs(r3 - 1)) < 0.03  # next order is of relative size om^-6
print(f"weak field eps=-4, computed/first order: action shift {r1:.4f}, m12 R {r2:.4f}, V {r3:.4f}")
o0 = orbit('R', 0.0, 1)
assert abs(o0['S'] - 2*beta(1/6, 1.5)/(3*pi)) < 1e-8 and abs(o0['T']/(2*pi) - 2/3) < 1e-8
print(f"eps=0: St(R1) = {o0['S']:.5f}, T/T_c = {o0['T']/(2*pi):.5f}, spacing/gamma = {2*pi/o0['T']:.4f}")
eb1 = brentq(lambda e: orbit('V', e, 1)['m'], -0.45, -0.33, xtol=1e-7)
eb2 = brentq(lambda e: orbit('V', e, 2)['m'], -0.52, -0.42, xtol=1e-7)
print(f"m12 = 0 at eps = {eb1:.4f} (V1), {eb2:.4f} (V2)")
here, born = scan(EPS, 2.15, 7.5), scan(-0.35, 1.3, 4.5)
assert all(s > 1.9 for _, s in here) and len(born) >= 1
print(f"other closed orbits at eps=-0.5 with St<2.15: {len(here)}")
print(f"eps=-0.35: new orbit theta = {born[0][0]:.1f} deg, St = {born[0][1]:.4f}; St(V1) = {0.7**-0.5:.4f}")
# emitted wave by quadrature in spherical coordinates
x, wx = np.polynomial.legendre.leggauss(200); c, wc = np.polynomial.legendre.leggauss(60)
r = 45*(x + 1)[:, None]; z = r*c[None, :]
phi = {+1: z*z*np.exp(-r/2)/(4*np.sqrt(2*pi)), -1: z*np.exp(-r)/np.sqrt(pi)}
for p in U:
    for th in (0.0, 0.7, pi/2, 2.2):
        val = 2*pi*45*wx @ (phi[p]*r*r*j0(2*np.sqrt(r + z)*np.cos(th/2))*j0(2*np.sqrt(r - z)*np.sin(th/2))) @ wc
        assert abs(val - U[p](th)) < 1e-7
print(f"U_2p(0) = {U[1](0):.4f}, U_2p(90) = {U[1](pi/2):.4f}, U_1s(0) = {U[-1](0):.4f} a.u.")
# zero-field check of levels and strengths against radial integrals
Rnl = lambda n, l, r: np.exp(0.5*(3*np.log(2/n) + gammaln(n - l) - np.log(2*n) - gammaln(n + l + 1)) - r/n) \
    * (2*r/n)**l*eval_genlaguerre(n - l - 1, 2*l + 1, 2*r/n)
rad = lambda a, b: quad(lambda r: Rnl(*a, r)*Rnl(*b, r)*r**3, 0, 120, limit=300)[0]**2
ref = {-1: rad((1, 0), (8, 1))/3, +1: rad((2, 1), (8, 0))/3 + 4*rad((2, 1), (8, 2))/15}
for p in U:
    w, a = spectrum(-0.5, 30, 0.1, p, 7.5, 8.5, field=0.0)
    assert len(w) == 4 and np.max(abs(w - 8)) < 1e-8 and abs(a.sum()/(512*ref[p]) - 1) < 1e-6
    print(f"B=0, n=8, parity {p:+d}: n^3|D|^2 basis {a.sum():.5f}, radial {512*ref[p]:.5f} a.u.")
# quantum scaled spectra and their transforms
spec = {p: spectrum(EPS, NMAX, 1/WHI, p, WLO, WHI) for p in U}
small = spectrum(EPS, NMAX - 8, 1/WHI, 1, WLO, WHI, vec=False)
nc = int(np.sum(small < 50)); shift = np.max(abs(small[:nc] - spec[1][0][:nc]))
assert shift < 1e-4
print(f"levels: even {len(spec[1][0])}, odd {len(spec[-1][0])}; basis shift (w<50) {shift:.1e}")
wg = np.linspace(WLO, WHI, 6001); Sg = np.arange(0.3, 2.15, 0.0005)
def ratio(p, nm, c, s):
    gs = sum(A*wg**-q*np.sin(2*pi*o['S']*wg - ph) for o in orb.values() for A, q, ph in [term(o, p)])
    fq, fs = ft(*spec[p], orb[nm]['S'], c, s)[0], ft(wg, gs*(wg[1] - wg[0]), orb[nm]['S'], c, s)[0]
    return 2*abs(fq)/g0[p], 2*abs(fs)/g0[p], fq/fs
for p, lab in ((1, '2p0 even'), (-1, '1s odd')):
    F0 = ft(*spec[p], 0.0, WC, SIG)[0].real
    assert abs(F0/g0[p] - 1) < (0.04 if p > 0 else 0.015)  # g0 is the E=0 value, error of order 1/n^2
    print(f"{lab}: g0 = {g0[p]:.4f}, quantum F(0) = {F0:.4f} a.u.")
    h = 2*abs(ft(*spec[p], Sg, WC, SIG))/g0[p]
    pk = Sg[1:-1][(h[1:-1] > h[:-2]) & (h[1:-1] > h[2:]) & (h[1:-1] > (0.05 if p > 0 else 0.015))]
    print("  blind peaks St: " + " ".join(f"{s:.4f}" for s in pk))
    assert np.sum(pk < 1.9) == 3
    dev = {}
    for nm, o in orb.items():
        pos = pk[np.argmin(abs(pk - o['S']))]
        hq, hs, rt = ratio(p, nm, WC, SIG); A, q, ph = term(o, p); dev[nm] = abs(rt - 1)
        assert abs(pos - o['S']) < (0.02 if nm == 'V2' else 0.006)
        if nm != 'V2':  # corrections of relative order 1/w; a wrong Maslov index would give pi/2
            ta, tp = (0.3, 0.6) if q > 1.2 else (0.15, 0.45)
            assert abs(abs(rt) - 1) < ta and abs(np.angle(rt)) < tp
        print(f"  {nm}: A/g0 = {A/g0[p]:.3f}, p = {q}, phi = {(ph/pi) % 2:.2f} pi, peak-St = {pos - o['S']:+.4f}")
        print(f"      height/g0 quantum {hq:.4f}, orbit {hs:.4f}, phase error {np.angle(rt):+.3f} rad")
    assert dev['V2'] > dev['V1']
for p, nm, q in ((1, 'R1', 0.5), (1, 'V1', 1.0), (-1, 'V1', 1.0), (-1, 'R1', 1.5)):
    lo, hi = ratio(p, nm, 22., 4.), ratio(p, nm, 38., 4.)
    ex = np.log(lo[0]/hi[0])/np.log(38/22)
    assert abs(ex - q) < 0.3
    if (p, nm) == (1, 'R1'): assert abs(hi[2] - 1) < abs(lo[2] - 1)
    print(f"parity {p:+d} {nm}: exponent {ex:.2f} (theory {q}); deviation w=22 {abs(lo[2]-1):.3f}, w=38 {abs(hi[2]-1):.3f}")
print("OK")
```

Output of this version:

```
eps = -0.5, w range 8.0-52.0, centre 30.0, sigma 5.5, width 1/(2 pi sigma) = 0.0289
B0 = 235052 T; B(w=8,30,52) = 459.1, 8.706, 1.672 T
w=30: gamma = 3.7037e-05, E = -5.5556e-04 Eh = -121.93 cm^-1
R1: St = 0.87226, m12 = +1.0237 (fin.diff +1.0237), M = 1, scaled T = 2.9736
V1: St = 1.00000, m12 = -1.2362 (fin.diff -1.2362), M = 3, scaled T = 6.2832
R2: St = 1.74451, m12 = -1.0976 (fin.diff -1.0976), M = 5, scaled T = 5.9471
V2: St = 2.00000, m12 = +0.2695 (fin.diff +0.2695), M = 7, scaled T = 12.5664
R1 turning point scaled rho = 1.36466
scaled T at eps=-0.6,-0.4: R1 2.710, 3.240, V1 4.780, 8.781
weak field eps=-4, computed/first order: action shift 0.9958, m12 R 0.9935, V 0.9981
eps=0: St(R1) = 1.15960, T/T_c = 0.66667, spacing/gamma = 1.5000
m12 = 0 at eps = -0.3913 (V1), -0.4864 (V2)
other closed orbits at eps=-0.5 with St<2.15: 0
eps=-0.35: new orbit theta = 19.2 deg, St = 1.1903; St(V1) = 1.1952
U_2p(0) = 17.6296, U_2p(90) = -5.8765, U_1s(0) = -3.8380 a.u.
B=0, n=8, parity +1: n^3|D|^2 basis 21.84575, radial 21.84575 a.u.
B=0, n=8, parity -1: n^3|D|^2 basis 1.65579, radial 1.65579 a.u.
Traceback (most recent call last):
  File "check.py", line 157, in <module>
    assert shift < 1e-4
           ^^^^^^^^^^^^
AssertionError
```

Likely cause: The convergence test failed because one oscillator length (b² = 1/52) was used for all 8 < w < 52: it suits the top of the range, but low-w states reach out to μ ≈ 2 with long tails, and in so narrow a basis their coefficients decay only slowly beyond about 52 quanta (a WKB estimate gives roughly e^(−2) at the cut for w = 8). The spectrum is now built from two bases, each with a length matched to its range: b² = 1/17 with 56 quanta for 8 < w < 24, and b² = 1/47 with 76 quanta for 24 < w < 52. The test still compares even-parity levels below w = 50 with a basis 8 quanta smaller at the same tolerance 1e-4, now for each piece. No formula, other test or tolerance changes.

The change:

```diff
@@ -13,5 +13,7 @@
 from scipy.constants import physical_constants as pc
 pi = np.pi
-EPS, WLO, WHI, WC, SIG, NMAX = -0.5, 8.0, 52.0, 30.0, 5.5, 76
+EPS, WLO, WHI, WC, SIG = -0.5, 8.0, 52.0, 30.0, 5.5
+# (w_low, w_high, 1/b^2, max quanta): oscillator length b matched to each range of w
+PIECES = [(WLO, 24.0, 17.0, 56), (24.0, WHI, 47.0, 76)]
 TOL = dict(method='DOP853', rtol=1e-12, atol=1e-13)
 
@@ -152,9 +154,12 @@
     print(f"B=0, n=8, parity {p:+d}: n^3|D|^2 basis {a.sum():.5f}, radial {512*ref[p]:.5f} a.u.")
 # quantum scaled spectra and their transforms
-spec = {p: spectrum(EPS, NMAX, 1/WHI, p, WLO, WHI) for p in U}
-small = spectrum(EPS, NMAX - 8, 1/WHI, 1, WLO, WHI, vec=False)
-nc = int(np.sum(small < 50)); shift = np.max(abs(small[:nc] - spec[1][0][:nc]))
-assert shift < 1e-4
-print(f"levels: even {len(spec[1][0])}, odd {len(spec[-1][0])}; basis shift (w<50) {shift:.1e}")
+parts = {p: [spectrum(EPS, N, 1/ib2, p, lo, hi) for lo, hi, ib2, N in PIECES] for p in U}
+spec = {p: tuple(np.concatenate(v) for v in zip(*parts[p])) for p in U}
+for (lo, hi, ib2, N), (wbig, _) in zip(PIECES, parts[1]):
+    small = spectrum(EPS, N - 8, 1/ib2, 1, lo, hi, vec=False)
+    nc = int(np.sum(small < 50)); shift = np.max(abs(small[:nc] - wbig[:nc]))
+    print(f"basis {lo}<w<{hi}: 1/b^2 = {ib2}, quanta {N}; shift with {N-8} quanta (w<50) {shift:.1e}")
+    assert shift < 1e-4
+print(f"levels: even {len(spec[1][0])}, odd {len(spec[-1][0])}")
 wg = np.linspace(WLO, WHI, 6001); Sg = np.arange(0.3, 2.15, 0.0005)
 def ratio(p, nm, c, s):
@@ -164,6 +169,6 @@
 for p, lab in ((1, '2p0 even'), (-1, '1s odd')):
     F0 = ft(*spec[p], 0.0, WC, SIG)[0].real
+    print(f"{lab}: g0 = {g0[p]:.4f}, quantum F(0) = {F0:.4f} a.u.")
     assert abs(F0/g0[p] - 1) < (0.04 if p > 0 else 0.015)  # g0 is the E=0 value, error of order 1/n^2
-    print(f"{lab}: g0 = {g0[p]:.4f}, quantum F(0) = {F0:.4f} a.u.")
     h = 2*abs(ft(*spec[p], Sg, WC, SIG))/g0[p]
     pk = Sg[1:-1][(h[1:-1] > h[:-2]) & (h[1:-1] > h[2:]) & (h[1:-1] > (0.05 if p > 0 else 0.015))]
@@ -174,16 +179,16 @@
         pos = pk[np.argmin(abs(pk - o['S']))]
         hq, hs, rt = ratio(p, nm, WC, SIG); A, q, ph = term(o, p); dev[nm] = abs(rt - 1)
+        print(f"  {nm}: A/g0 = {A/g0[p]:.3f}, p = {q}, phi = {(ph/pi) % 2:.2f} pi, peak-St = {pos - o['S']:+.4f}")
+        print(f"      height/g0 quantum {hq:.4f}, orbit {hs:.4f}, phase error {np.angle(rt):+.3f} rad")
         assert abs(pos - o['S']) < (0.02 if nm == 'V2' else 0.006)
         if nm != 'V2':  # corrections of relative order 1/w; a wrong Maslov index would give pi/2
             ta, tp = (0.3, 0.6) if q > 1.2 else (0.15, 0.45)
             assert abs(abs(rt) - 1) < ta and abs(np.angle(rt)) < tp
-        print(f"  {nm}: A/g0 = {A/g0[p]:.3f}, p = {q}, phi = {(ph/pi) % 2:.2f} pi, peak-St = {pos - o['S']:+.4f}")
-        print(f"      height/g0 quantum {hq:.4f}, orbit {hs:.4f}, phase error {np.angle(rt):+.3f} rad")
     assert dev['V2'] > dev['V1']
 for p, nm, q in ((1, 'R1', 0.5), (1, 'V1', 1.0), (-1, 'V1', 1.0), (-1, 'R1', 1.5)):
     lo, hi = ratio(p, nm, 22., 4.), ratio(p, nm, 38., 4.)
     ex = np.log(lo[0]/hi[0])/np.log(38/22)
+    print(f"parity {p:+d} {nm}: exponent {ex:.2f} (theory {q}); deviation w=22 {abs(lo[2]-1):.3f}, w=38 {abs(hi[2]-1):.3f}")
     assert abs(ex - q) < 0.3
     if (p, nm) == (1, 'R1'): assert abs(hi[2] - 1) < abs(lo[2] - 1)
-    print(f"parity {p:+d} {nm}: exponent {ex:.2f} (theory {q}); deviation w=22 {abs(lo[2]-1):.3f}, w=38 {abs(hi[2]-1):.3f}")
 print("OK")
```

The mended program passes:

```
eps = -0.5, w range 8.0-52.0, centre 30.0, sigma 5.5, width 1/(2 pi sigma) = 0.0289
B0 = 235052 T; B(w=8,30,52) = 459.1, 8.706, 1.672 T
w=30: gamma = 3.7037e-05, E = -5.5556e-04 Eh = -121.93 cm^-1
R1: St = 0.87226, m12 = +1.0237 (fin.diff +1.0237), M = 1, scaled T = 2.9736
V1: St = 1.00000, m12 = -1.2362 (fin.diff -1.2362), M = 3, scaled T = 6.2832
R2: St = 1.74451, m12 = -1.0976 (fin.diff -1.0976), M = 5, scaled T = 5.9471
V2: St = 2.00000, m12 = +0.2695 (fin.diff +0.2695), M = 7, scaled T = 12.5664
R1 turning point scaled rho = 1.36466
scaled T at eps=-0.6,-0.4: R1 2.710, 3.240, V1 4.780, 8.781
weak field eps=-4, computed/first order: action shift 0.9958, m12 R 0.9935, V 0.9981
eps=0: St(R1) = 1.15960, T/T_c = 0.66667, spacing/gamma = 1.5000
m12 = 0 at eps = -0.3913 (V1), -0.4864 (V2)
other closed orbits at eps=-0.5 with St<2.15: 0
eps=-0.35: new orbit theta = 19.2 deg, St = 1.1903; St(V1) = 1.1952
U_2p(0) = 17.6296, U_2p(90) = -5.8765, U_1s(0) = -3.8380 a.u.
B=0, n=8, parity +1: n^3|D|^2 basis 21.84575, radial 21.84575 a.u.
B=0, n=8, parity -1: n^3|D|^2 basis 1.65579, radial 1.65579 a.u.
basis 8.0<w<24.0: 1/b^2 = 17.0, quanta 56; shift with 48 quanta (w<50) 2.3e-11
basis 24.0<w<52.0: 1/b^2 = 47.0, quanta 76; shift with 68 quanta (w<50) 1.1e-12
levels: even 587, odd 567
2p0 even: g0 = 16.8551, quantum F(0) = 17.1982 a.u.
  blind peaks St: 0.8730 1.0000 1.7440 2.0005
  R1: A/g0 = 1.616, p = 0.5, phi = 1.25 pi, peak-St = +0.0007
      height/g0 quantum 0.2937, orbit 0.2990, phase error -0.162 rad
  V1: A/g0 = 9.496, p = 1.0, phi = 0.00 pi, peak-St = +0.0000
      height/g0 quantum 0.3272, orbit 0.3284, phase error -0.050 rad
  R2: A/g0 = 1.560, p = 0.5, phi = 1.25 pi, peak-St = -0.0005
      height/g0 quantum 0.2840, orbit 0.2888, phase error +0.111 rad
  V2: A/g0 = 43.561, p = 1.0, phi = 0.00 pi, peak-St = +0.0005
      height/g0 quantum 0.5214, orbit 1.5066, phase error -0.737 rad
1s odd: g0 = 1.5629, quantum F(0) = 1.5700 a.u.
  blind peaks St: 0.8725 1.0005 1.7440 2.0005
  R1: A/g0 = 7.260, p = 1.5, phi = 0.75 pi, peak-St = +0.0002
      height/g0 quantum 0.0475, orbit 0.0474, phase error -0.049 rad
  V1: A/g0 = 4.854, p = 1.0, phi = 0.00 pi, peak-St = +0.0005
      height/g0 quantum 0.1657, orbit 0.1679, phase error -0.066 rad
  R2: A/g0 = 6.540, p = 1.5, phi = 0.75 pi, peak-St = -0.0005
      height/g0 quantum 0.0430, orbit 0.0427, phase error +0.043 rad
  V2: A/g0 = 22.264, p = 1.0, phi = 0.00 pi, peak-St = +0.0005
      height/g0 quantum 0.2827, orbit 0.7701, phase error -0.668 rad
parity +1 R1: exponent 0.47 (theory 0.5); deviation w=22 0.221, w=38 0.123
parity +1 V1: exponent 1.06 (theory 1.0); deviation w=22 0.059, w=38 0.041
parity -1 V1: exponent 1.03 (theory 1.0); deviation w=22 0.085, w=38 0.053
parity -1 R1: exponent 1.60 (theory 1.5); deviation w=22 0.065, w=38 0.038
OK
```
